\textbf{Student:} In $\kappa=\tfrac13 CvL$, why the third? A carrier flies the whole mean free path $L$.

\textbf{Lecturer:} Not along the gradient. Take a gas with heat capacity $C$ per volume, one speed $v$, and four equally weighted directions,
\begin{equation}
\mathbf n=\tfrac{1}{\sqrt3}\{(1,1,1),\,(1,-1,-1),\,(-1,1,-1),\,(-1,-1,1)\}.
\end{equation}
Collisions come at a constant rate $1/\tau$, so $L=v\tau$. They conserve the local energy and share it equally among the four directions.

\textbf{Student:} Why not fewer directions?

\textbf{Lecturer:} At equilibrium the net flow must vanish, so the weighted directions sum to zero. Three such vectors lie in a plane, and nothing is carried perpendicular to it. Four is the minimum in three dimensions.

\textbf{Student:} Then put a gradient on it.

\textbf{Lecturer:} Let $T=T_0+Gx$ in an unbounded bar, with $C$ constant. Measured from its value at $T_0$, the energy density is $CGx$. Carriers with $n_x=\pm1/\sqrt3$ that arrive at $x$ after a flight of length $s$ started at $x\mp s/\sqrt3$. Each such direction therefore holds
\begin{equation}
u_\pm=\int_0^\infty \frac{e^{-s/L}}{L}\,\frac{CG}{4}\Bigl(x\mp\frac{s}{\sqrt3}\Bigr)ds
=\frac{CG}{4}\Bigl(x\mp\frac{L}{\sqrt3}\Bigr).
\end{equation}

\textbf{Student:} I object. At $x$ a carrier is caught in mid-flight, so on average it should have come $L/2$.

\textbf{Lecturer:} That would hold if every flight had the same length. With a constant collision rate, the distance back to the last collision has the density $e^{-s/L}/L$, whose mean is $L$. The sum is also consistent: $2u_++2u_-=CGx$. Two directions go each way, so the heat flux is
\begin{equation}
J=\frac{v}{\sqrt3}\,(2u_+-2u_-)=-\frac13\,CvL\,G .
\end{equation}
With $J=-\kappa G$, this is $\kappa=\tfrac13CvL$. One factor $1/\sqrt3$ projects the velocity, the other projects the flight.

\textbf{Student:} You picked four convenient directions. A real isotropic gas has a continuum.

\textbf{Lecturer:} Repeat the step for any direction set with $\langle n_x\rangle=0$, where the brackets average over directions:
\begin{equation}
J=v\,\bigl\langle n_x\,CG\,(x-n_xL)\bigr\rangle=-CvL\,\langle n_x^2\rangle\,G .
\end{equation}
In $d$ dimensions the squared components of $\mathbf n$ sum to 1, and isotropy makes their averages equal. Hence $\langle n_x^2\rangle=1/d$ and
\begin{equation}
\kappa=\frac{CvL}{d}.
\end{equation}
The four directions give $\langle n_in_j\rangle=\delta_{ij}/3$, the same as the full sphere, so the two conductivities agree for every gradient direction.

\textbf{Student:} Numbers, please. Bi$_2$Te$_3$?

\textbf{Lecturer:} The compiled lattice thermal conductivity at 300 K is 1.6 W/(m K) (Toher 2017). Represent the lattice by our isotropic gas, with assumed values $C=1.2$ J/(cm$^3$ K) and $v=2000$ m/s. Then
\begin{equation}
L=\frac{3\kappa}{Cv}=2.00\ \text{nm}.
\end{equation}
For $G=0.001$ K/nm, each direction with $n_x>0$ holds $CGL/(4\sqrt3)=346$ J/m$^3$ less than its equal share, and each with $n_x<0$ holds as much more. The flux has magnitude 160 W/cm$^2$ and runs toward the cold side.

\textbf{Student:} So you have measured the mean free path?

\textbf{Lecturer:} No. I have inferred the model's. At fixed $\kappa$ and $C$, doubling the assumed $v$ halves $L$.